# Parquet summation of the Mahan exciton logarithms

**Aim.** I want the edge response of a metal whose core hole attracts the conduction electrons, with every leading logarithm kept. The ladder diagrams alone produce a pole below threshold, and I want to see what the crossed diagrams do to it.

## Premises and conventions

- The temperature is zero and $\hbar=1$. Conduction electrons do not interact with each other, and their energies $\xi$ are counted from the Fermi level.
- The core hole is structureless and has infinite lifetime. It acts on one local orbital, with annihilation operator $\psi_\sigma$, through $-V\sum_\sigma\psi_\sigma^\dagger\psi_\sigma$ with $V>0$ (attraction).
- The density of states per spin, projected on this orbital, is $\rho\,e^{-|\xi|/\xi_0}$. I write $g=\rho V$.
- The photon moves the core electron into the same orbital, with its spin conserved. The transition matrix element is set to 1.
- $w$ is the photon energy minus the threshold energy, with the static shifts due to $V$ included in the threshold. For $w<0$ I write $L=\ln(\xi_0/|w|)$.
- Leading logarithms means $g\to0$ at fixed $gL$. In $\chi/\rho$ I keep the terms $g^nL^{n+1}$, and I call their sum over ladder and crossed diagrams the parquet sum.

Let $H_0$ and $H_f=H_0-V\sum_\sigma\psi_\sigma^\dagger\psi_\sigma$ be the conduction Hamiltonians without and with the hole, and $E_0$ the ground-state energy of $H_0$. With constant core energies absorbed in the origin of $w$, the response is

$$\chi(w)=\int_0^\infty dt\,e^{wt}S(t),\qquad S(t)=\langle\psi\,e^{-(H_f-E_0)t}\,\psi^\dagger\rangle ,\qquad w<0 .$$

Inserting final states gives $\chi=\sum_f|\langle f|\psi^\dagger|0\rangle|^2/(E_f-w)$, with $E_f$ counted from threshold. The absorption is therefore $A(w)=\mathrm{Im}\,\chi(w+i0)$ for $w>0$.

## Step 1: one open line and closed loops

In imaginary time the free propagator is

$$G(\tau)=\langle T\psi(\tau)\psi^\dagger(0)\rangle=\rho K(\tau),\qquad K(\tau)=\frac{\mathrm{sgn}\,\tau}{|\tau|+1/\xi_0}.$$

The positive branch comes from empty states. The negative branch comes from filled states, and its sign from exchanging two fermion operators.

I expand $e^{-H_ft}$ in $V$ and apply Wick's theorem. The $n!$ orderings of the vertices along the open line cancel the $1/n!$ of the expansion, so

$$S(t)=e^{C(t)}\varphi(t),\qquad \varphi(t)=\rho\sum_{n\ge0}g^n\int_0^t\!d\tau_1\cdots\int_0^t\!d\tau_n\,K(t-\tau_n)\cdots K(\tau_2-\tau_1)K(\tau_1).$$

$C(t)$ collects the closed loops. Its first-order term is linear in $t$. Its second-order term, per spin, is

$$g^2\int_0^t\frac{(t-u)\,du}{(u+1/\xi_0)^2}=g^2\left[\xi_0t-\ln(1+\xi_0t)\right].$$

The linear part shifts the threshold. The logarithm carries two powers of $g$, so it vanishes when $g\to0$ at fixed $g\ln(\xi_0t)$.

For all orders I use the long-time theorem of Nozières and De Dominicis for this contact potential in a symmetric band. Apart from the linear shift and a prefactor that tends to 1 as $g\to0$, the loops of both spins give $(\xi_0t)^{-2(\delta/\pi)^2}$ with $\tan\delta=\pi g$. Since $\delta/\pi<g$, this factor also tends to 1 in the leading-logarithm limit. I am left with $\varphi(t)$.

## Step 2: ladder and crossed diagrams

If $\tau_1<\tau_2<\dots<\tau_n$, every propagator runs forward. These are the ladder diagrams. The other orderings contain backward propagators, and these are the crossed diagrams.

The ladder is a repeated convolution, so its Laplace transform is a geometric series. The bare transform is $\rho L$ to leading logarithm, because $1/t$ is cut off at $1/\xi_0$ and at $1/|w|$. Hence

$$\chi_{\rm lad}=\rho\left(L+gL^2+g^2L^3+\dots\right)=\frac{\rho L}{1-gL}.$$

This has a pole at $gL=1$, that is at $|w|=\xi_0e^{-1/g}$.

## Step 3: all orderings at once

I build the open line one vertex at a time:

$$F_0(\tau)=K(\tau),\qquad F_{n+1}(\tau)=\int_0^t d\tau'\,K(\tau-\tau')F_n(\tau').$$

Then $\varphi(t)=\rho\sum_ng^nF_n(t)$. Let

$$l=\ln(\xi_0t),\qquad x=\ln(\xi_0\tau),\qquad y=\ln\frac{t}{t-\tau},$$

where $t-\tau$ is replaced by $1/\xi_0$ once it is smaller than that. I claim that, to leading logarithm,

$$F_n(\tau)=\frac1\tau\,\frac{(x+y)^n}{n!}.$$

For $n=0$ this holds. Assume it for $n$. A new logarithm needs a range of $\tau'$ in which the integrand falls as the inverse of a distance over many scales.

**Near $\tau'=\tau$.** The kernel is odd and $F_n$ varies slowly on the scale of the distance to the nearer end of the interval. The logarithms from the two sides cancel.

**Case A, $\tau\le t/2$.** Here $y$ is of order 1 and drops out.

- For $\tau'\ll\tau$ the kernel is $1/\tau$, and the range gives $\frac1\tau\int_0^x dx'\,x'^n/n!=\frac1\tau\,x^{n+1}/(n+1)!$.
- For $\tau'\gg\tau$ the integrand falls as $1/\tau'^2$ up to logarithms already present. At the far end those logarithms are integrable. No new logarithm appears.

**Case B, $s=t-\tau\le t/2$.** Here $x=l$ up to order 1. I write $s'=t-\tau'$ and $y'=\ln(t/s')$.

- For $\tau'\ll t$ the kernel is $1/t$, and the range gives $\frac1t\,l^{n+1}/(n+1)!$.
- For $s\ll s'\ll t$ the kernel is $1/s'$, and the range gives
$$\frac1t\int_0^y dy'\,\frac{(l+y')^n}{n!}=\frac1t\,\frac{(l+y)^{n+1}-l^{n+1}}{(n+1)!}.$$
- For $s'\ll s$ the kernel is $-1/s$, and the range gives no new logarithm.

The sum in case B is $\frac1t(l+y)^{n+1}/(n+1)!$. Both cases reproduce the claim for $n+1$, which completes the induction.

At the end point $\tau=t$ the cutoff gives $y=l$. Each end of the interval thus supplies one $l$, and

$$\varphi(t)=\frac\rho t\sum_{n\ge0}\frac{(2gl)^n}{n!}=\frac\rho t\,(\xi_0t)^{2g}.$$

## Step 4: checking the crossed diagram at second order

The first crossed diagram has $n=2$, so I check that order separately. With $T=\xi_0t$ and one time integral done by partial fractions, the forward ordering contributes to $t\,F_2(t)$

$$T\int_0^T\frac{2\ln(T-u+1)\,du}{(u+1)(T-u+2)}\;\to\;3l^2-\frac{\pi^2}{2},$$

and the reversed ordering contributes

$$-T\int_0^T\frac{du}{(u+1)(T-u)}\ln\!\left[1+\frac{u(T-u)}{T+1}\right]\;\to\;-l^2+\frac{\pi^2}{6}.$$

The limits are for $T\to\infty$ and follow from splitting the denominators once more, with $\int_0^1dv\,\ln(1-v)/v=-\pi^2/6$ and $\int_1^\infty du\,\ln u/[u(u+1)]=\pi^2/12$.

The leading parts add to $2l^2=(2l)^2/2!$, as Step 3 requires. In $\chi/\rho$ they become $g^2L^3$ from the ladder and $-\frac13g^2L^3$ from the crossed diagram.

## Step 5: back to energy

In the Laplace transform $e^{-|w|t}$ cuts the time integral at $t\sim1/|w|$, and the band cuts it at $t\sim1/\xi_0$. With $dt/t=dl$,

$$\chi(w)=\rho\int_0^L dl\,e^{2gl}=\frac{\rho}{2g}\left[\left(\frac{\xi_0}{|w|}\right)^{2g}-1\right]=\rho\left(L+gL^2+\tfrac23g^2L^3+\dots\right).$$

This is finite for every $|w|>0$. At the ladder's pole, $L=1/g$, it equals $\rho(e^2-1)/(2g)$. The pole is therefore spurious: it comes from leaving out crossed diagrams of the same logarithmic order.

For the absorption I continue to $w+i0$ with $w>0$. Then $-w-i0=w\,e^{-i\pi}$, so $L$ becomes $\ln(\xi_0/w)+i\pi$ and

$$\mathrm{Im}\,\chi=\frac{\rho\sin(2\pi g)}{2g}\left(\frac{\xi_0}{w}\right)^{2g}\;\to\;A(w)=\pi\rho\left(\frac{\xi_0}{w}\right)^{2g}.$$

The last form keeps the leading logarithms, for which $\sin(2\pi g)/(2g)\to\pi$. At $g=0$ the absorption is the step $\pi\rho$. With attraction it diverges at threshold as $w^{-2g}$.

## Illustration: a model of the Al L$_{2,3}$ edge

I model one spin-orbit component of the L$_{2,3}$ edge of an aluminium wiring film by the Hamiltonian above. I assume a coupling $g=0.1$ and a band cutoff $\xi_0=10$ eV, so the numbers belong to the model. I evaluate at a distance $|w|=0.05$ eV from threshold, where $L=5.30$ and $gL=0.530$.

Below threshold:

| Approximation | $\chi/\rho$ |
|---|---|
| no interaction, $L$ | 5.30 |
| ladder, $L/(1-gL)$ | 11.3 |
| parquet series to $g^2L^3$ | 9.10 |
| full parquet sum | 9.43 |

The ladder overshoots the parquet sum. Its spurious pole lies 0.454 meV below threshold, where the parquet sum gives the finite value $\chi/\rho=31.9$.

At the same distance above threshold, the model's absorption is $(\xi_0/w)^{2g}=2.89$ times the step found without the core-hole attraction.